# The Coulomb pseudopotential μ* and its upper bound in the Morel-Anderson model: a program that tests the result

```python
# Result under test (Morel-Anderson model): static repulsion mu on the band -Elo<xi<Ehi,
# attraction lam only inside |xi|<wc. The linearised gap equation gives 1=(lam-mustar)*K0,
# mustar=mu/(1+mu*L) < 1/L, L=ln(E/wc) for Elo=Ehi=E and T<<wc,
# K0=int_0^wc tanh(xi/2T)/xi dxi. For E<=wc, L=0, mustar=mu and the integral K0 stops at E.
# Second model: parabolic band, Thomas-Fermi Coulomb, x=k/kF, s2=(ks/kF)^2, w=wc/EF;
# mustar=Gamma(1,1) after eliminating the states with |xi|>wc.
# Independent road: diagonalisation of the discretised kernel, linear solves, quadrature.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

kB = C.k / C.e * 1e3                      # meV/K
a0 = C.physical_constants['Bohr radius'][0]
pref = 2 * np.exp(np.euler_gamma) / np.pi

def panels(edges, n):
    g, gw = np.polynomial.legendre.leggauss(n)
    e = np.asarray(edges, float)
    h, m = np.diff(e)[:, None] / 2, (e[1:] + e[:-1])[:, None] / 2
    return (m + h * g).ravel(), (h * gw).ravel()

def energy_grid(Elo, Ehi, wc, levels=22):
    xs, ws = [], []
    for sign, E in ((-1, Elo), (1, Ehi)):
        e = [0.0] + list(min(E, wc) * 2.0 ** np.arange(-levels, 1))
        if E > wc:
            e += list(np.geomspace(wc, E, int(np.ceil(np.log2(E / wc))) + 1)[1:])
        x, w = panels(e, 6)
        xs.append(sign * x); ws.append(w)
    return np.concatenate(xs), np.concatenate(ws)

def top_mode(T, xi, dw, V):
    r = np.sqrt(dw * np.tanh(xi / (2 * T)) / (2 * xi))
    n = len(xi)
    val, vec = eigh(-r[:, None] * V * r[None, :], subset_by_index=[n - 1, n - 1])
    return val[0], -V @ (r * vec[:, 0])

def find_Tc(xi, dw, V, wc, low=3e-7):
    f = lambda u: top_mode(np.exp(u), xi, dw, V)[0] - 1
    return np.exp(brentq(f, np.log(low * wc), np.log(5 * wc), xtol=1e-12))

def wells(Elo, Ehi, wc, mu, lam):
    xi, dw = energy_grid(Elo, Ehi, wc)
    ins = (abs(xi) < wc).astype(float)
    return xi, dw, mu - lam * np.outer(ins, ins)

def tanh_int(a, b, T):
    lo = np.log(a) if a > 0 else np.log(T) - 30
    return quad(lambda u: np.tanh(np.exp(u) / (2 * T)), lo, np.log(b),
                epsabs=1e-12, epsrel=1e-12, limit=300)[0]

mstar = lambda mu, L: mu / (1 + mu * L)
mu, lam, wc, EF = 0.5, 0.4, 30.0, 1e4
Lm = np.log(EF / wc)
print(f"prefactor 2e^gamma/pi = {pref:.4f}; kB = {kB:.6f} meV/K")
print(f"EF/wc for bound 0.20: {np.exp(1/0.20):.0f}; for bound 0.15: {np.exp(1/0.15):.0f}")
for E, w in ((5e3, 30.), (1e4, 30.), (1e4, 15.), (1e4, 300.)):
    print(f"EF={E/1e3:.0f} eV wc={w:.0f} meV: ratio={E/w:.1f} ln={np.log(E/w):.3f} bound={1/np.log(E/w):.3f}")
print(f"model: mu={mu} lam={lam} wc={wc:.0f} meV = {wc/kB:.1f} K; wide band E={EF/1e3:.0f} eV")
for m in (0.1, 0.5, 2.0, 1e2, 1e4):
    T = find_Tc(*wells(EF, EF, wc, m, lam), wc)
    num = lam - 1 / tanh_int(0, wc, T)
    assert abs(num - mstar(m, Lm)) < 1e-6 and num < min(m, 1 / Lm)
    print(f"  mu={m:g}: mu* from diagonalisation={num:.5f} formula={mstar(m, Lm):.5f} Tc={T/kB:.3f} K")
for E in (EF, 100.0):
    xi, dw, V = wells(E, E, wc, mu, lam)
    T = find_Tc(xi, dw, V, wc); L = np.log(E / wc); ms = mstar(mu, L)
    assert abs(T / (pref * wc * np.exp(-1 / (lam - ms))) - 1) < 1e-5
    gap = top_mode(T, xi, dw, V)[1]
    ratio = gap[np.argmax(abs(xi))] / gap[np.argmin(abs(xi))]
    assert abs(ratio + ms / (lam - ms)) < 1e-5
    print(f"E={E:g} meV: L={L:.4f} bound={1/L:.4f} mu*={ms:.4f} lam-mu*={lam-ms:.4f}")
    print(f"   1/(lam-mu*)={1/(lam-ms):.3f} Tc={T/kB:.4g} K gap out/in={ratio:.4f}")
# finite-temperature deficit of the logarithm
for T in (wc / 2, wc / 3, wc / 10):
    deficit = Lm - tanh_int(wc, EF, T)
    assert 0 < deficit < 2 * T / wc * np.exp(-wc / T)
print(f"T=wc/10: ln-L={deficit:.3e}, upper estimate={0.2*np.exp(-10):.3e}")
T = find_Tc(*wells(EF, EF, wc, 1e4, 1.2), wc)
num, LT = 1.2 - 1 / tanh_int(0, wc, T), tanh_int(wc, EF, T)
assert 1 / Lm < num < 1 / LT
print(f"lam=1.2 mu=1e4: Tc/wc={T/wc:.3f} mu*={num:.6f} 1/ln={1/Lm:.6f} 1/L(Tc)={1/LT:.6f}")
# loss of pairing in narrow bands
Lc = 1 / lam - 1 / mu
print(f"critical L={Lc:.3f}, critical half-bandwidth={wc*np.exp(Lc):.2f} meV")
L45 = np.log(45 / wc); g45 = wells(45., 45., wc, mu, lam)
etas = [top_mode(t * wc, *g45)[0] for t in (1e-1, 1e-3, 1e-6)]
assert etas[0] < etas[1] < etas[2] < L45 / Lc < 1
print(f"E=45 meV: L={L45:.4f} bound={1/L45:.3f} mu*={mstar(mu, L45):.4f}")
print(f"   eigenvalue at T=1e-6 wc={etas[2]:.4f}, ceiling={L45/Lc:.4f}")
assert top_mode(1e-6 * wc, *wells(20., 20., wc, mu, lam))[0] < 1e-9
T = find_Tc(*wells(20., 20., wc, mu, 0.8), wc)
num = 0.8 - 1 / tanh_int(0, 20., T)
assert abs(num - mu) < 1e-6 and abs(T / (pref * 20 * np.exp(-1 / (0.8 - mu))) - 1) < 1e-5
print(f"E=20 meV: no pairing at lam=0.4; at lam=0.8 mu*={num:.5f} Tc={T/kB:.3f} K")
T = find_Tc(*wells(5., 1e3, 100., mu, lam), 100.)
Lh = 0.5 * np.log(1e3 / 100); ms = mstar(mu, Lh)
assert abs(T / (pref * np.sqrt(5 * 100) * np.exp(-1 / (lam - ms))) - 1) < 1e-5
print(f"Elo=5 meV Ehi=1 eV wc=100 meV: L={Lh:.4f} bound={1/Lh:.3f} mu*={ms:.4f} Tc={T/kB:.4g} K")

# Thomas-Fermi Coulomb on a parabolic band
s2_of = lambda rs: 4 * rs / (np.pi * (9 * np.pi / 4) ** (1 / 3))
mu_tf = lambda s2: s2 / 8 * np.log1p(4 / s2)
def v(x, y, s2):
    x, y = np.atleast_1d(x)[:, None], np.atleast_1d(y)[None, :]
    return s2 / (8 * x * y) * np.log1p(4 * x * y / ((x - y) ** 2 + s2))

def outer_grid(w, n=8):
    e = [w / (1 + np.sqrt(1 + w))]
    while e[-1] < 1: e.append(2 * e[-1])
    for _ in range(30): e.append(e[-1] + 1)
    for _ in range(20): e.append(1.3 * e[-1])
    d, dx = panels(e, n); x = 1 + d
    if w < 1:
        e = [w / (1 + np.sqrt(1 - w))]
        while 2 * e[-1] < 1: e.append(2 * e[-1])
        d, dl = panels(e + [1.0], n)
        x, dx = np.concatenate([x, 1 - d]), np.concatenate([dx, dl])
    return x, dx

def mustar_tf(s2, w, n=8):
    x, dx = outer_grid(w, n)
    W = dx * x * x / abs((x - 1) * (x + 1)); vF = v(x, 1.0, s2)[:, 0]
    g = np.linalg.solve(np.eye(len(x)) + v(x, x, s2) * W[None, :], vF)
    return mu_tf(s2) - np.sum(vF * W * g)

def gas(n, eps):
    kF = (3 * np.pi ** 2 * n) ** (1 / 3); E = (C.hbar * kF) ** 2 / (2 * C.m_e)
    dens = lambda e: (2 * C.m_e * e) ** 1.5 / (3 * np.pi ** 2 * C.hbar ** 3)
    dos = (dens(E * 1.0001) - dens(E * 0.9999)) / (0.0002 * E)   # both spins
    ks2 = C.e ** 2 * dos / (C.epsilon_0 * eps)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3) / (eps * a0); s2 = s2_of(rs)
    assert abs(ks2 / kF ** 2 / s2 - 1) < 1e-6
    for y in (1.0, 2.3):
        ang = quad(lambda c: 0.5 * ks2 / 2 / (kF ** 2 * (1 + y * y - 2 * y * c) + ks2), -1, 1)[0]
        assert abs(ang - v(1.0, y, s2)[0, 0]) < 1e-6
    assert abs(v(1.0, 1.0, s2)[0, 0] - mu_tf(s2)) < 1e-12
    wp = C.hbar * np.sqrt(n * C.e ** 2 / (C.epsilon_0 * eps * C.m_e)) / C.e * 1e3
    return E / C.e * 1e3, rs, s2, wp

assert all(mu_tf(s2_of(r)) < 0.5 for r in (1, 10, 1e2, 1e4)) and mu_tf(s2_of(1e4)) > 0.499
for rs in (1, 2, 3, 4, 6):
    s2 = s2_of(rs); a, b = mustar_tf(s2, 1e-3), mustar_tf(s2, 1e-2)
    assert abs(1 / a - 1 / b - np.log(10)) < 1e-3
    assert a < 1 / np.log(1e3) and b < 1 / np.log(1e2)
    Eeff = 1e-3 * np.exp(1 / a - 1 / mu_tf(s2))
    assert 0.5 < Eeff < 6
    print(f"TF rs={rs}: s2={s2:.3f} mu={mu_tf(s2):.4f} mu*(wc/EF=1e-3)={a:.4f} Eeff/EF={Eeff:.2f}")
E3, rs, s2, wp = gas(3 / (4 * np.pi * (3 * a0) ** 3), 1.0)
w = wc / E3; ms = mustar_tf(s2, w)
assert abs(ms - mustar_tf(s2, w, 12)) < 1e-5 and ms < 1 / np.log(1 / w)
print(f"TF metal rs={rs:.1f}: EF={E3/1e3:.3f} eV wc={wc:.0f} meV ln={np.log(1/w):.3f} bound={1/np.log(1/w):.4f}")
print(f"   mu={mu_tf(s2):.4f} mu*={ms:.4f} ratio={ms/mu_tf(s2):.3f} flat-band mu*={mstar(mu_tf(s2), np.log(1/w)):.4f}")
# full gap equation with momentum-dependent repulsion against the one-number formula
xin, dwin = energy_grid(w, w, w, levels=12); xo, dxo = outer_grid(w)
x = np.concatenate([np.sqrt(1 + xin), xo])
xi = np.concatenate([xin, (xo - 1) * (xo + 1)])
dw = np.concatenate([dwin * np.sqrt(1 + xin), 2 * xo * xo * dxo])
ins = np.concatenate([np.ones(len(xin)), np.zeros(len(xo))])
T = find_Tc(xi, dw, v(x, x, s2) - lam * np.outer(ins, ins), w, low=1e-3)
Tf = pref * w * np.exp(-1 / (lam - ms))
assert abs(T / Tf - 1) < 1e-3            # neglected terms are of order (wc/EF)^2
print(f"   lam={lam}: Tc full kernel={T*E3/kB:.3f} K, from mu*={Tf*E3/kB:.3f} K")
prev = 0
for w in (0.1, 2.0, 10.0, 100.0, 1000.0):
    ms = mustar_tf(s2, w); assert prev < ms < mu_tf(s2); prev = ms
    print(f"TF rs=3 wc/EF={w:g}: mu*/mu={ms/mu_tf(s2):.5f}")
asym = s2 ** 2 / (12 * (1 + w) ** 1.5)
assert abs((mu_tf(s2) - ms) / asym - 1) < 0.05   # next order is about s2/xc
print(f"   wc/EF=1000: mu-mu*={mu_tf(s2)-ms:.3e}, s^4/(12 xc^3)={asym:.3e}")
print("dilute model: m*=1 m_e, eps=10, wc=100 meV")
for n, floor in ((1e24, 0.9), (1e26, 0.75)):
    E, rs, s2, wp = gas(n, 10.0); w = 100 / E; ms = mustar_tf(s2, w)
    assert w > 1 and ms / mu_tf(s2) > floor and ms > 0.2
    assert abs(ms - mustar_tf(s2, w, 12)) < 1e-5
    print(f"n={n/1e6:.0e} cm^-3: EF={E:.2f} meV rs={rs:.2f} s2={s2:.3f} plasma={wp:.1f} meV")
    print(f"   wc/EF={w:.2f} ln(EF/wc)={-np.log(w):.3f} mu={mu_tf(s2):.4f} mu*={ms:.4f} ratio={ms/mu_tf(s2):.3f}")
ncross = np.exp(brentq(lambda u: gas(np.exp(u), 10.0)[0] - 100, np.log(1e24), np.log(1e28)))
print(f"density where EF=wc: {ncross/1e6:.3e} cm^-3")
print("all good")
```

Running it gives:

```
prefactor 2e^gamma/pi = 1.1339; kB = 0.086173 meV/K
EF/wc for bound 0.20: 148; for bound 0.15: 786
EF=5 eV wc=30 meV: ratio=166.7 ln=5.116 bound=0.195
EF=10 eV wc=30 meV: ratio=333.3 ln=5.809 bound=0.172
EF=10 eV wc=15 meV: ratio=666.7 ln=6.502 bound=0.154
EF=10 eV wc=300 meV: ratio=33.3 ln=3.507 bound=0.285
model: mu=0.5 lam=0.4 wc=30 meV = 348.1 K; wide band E=10 eV
  mu=0.1: mu* from diagonalisation=0.06325 formula=0.06325 Tc=20.259 K
  mu=0.5: mu* from diagonalisation=0.12806 formula=0.12806 Tc=9.984 K
  mu=2: mu* from diagonalisation=0.15850 formula=0.15850 Tc=6.280 K
  mu=100: mu* from diagonalisation=0.17185 formula=0.17185 Tc=4.929 K
  mu=10000: mu* from diagonalisation=0.17214 formula=0.17214 Tc=4.902 K
E=10000 meV: L=5.8091 bound=0.1721 mu*=0.1281 lam-mu*=0.2719
   1/(lam-mu*)=3.677 Tc=9.984 K gap out/in=-0.4709
E=100 meV: L=1.2040 bound=0.8306 mu*=0.3121 lam-mu*=0.0879
   1/(lam-mu*)=11.378 Tc=0.004517 K gap out/in=-3.5513
T=wc/10: ln-L=8.314e-06, upper estimate=9.080e-06
lam=1.2 mu=1e4: Tc/wc=0.460 mu*=0.174311 1/ln=0.172142 1/L(Tc)=0.174314
critical L=0.500, critical half-bandwidth=49.46 meV
E=45 meV: L=0.4055 bound=2.466 mu*=0.4157
   eigenvalue at T=1e-6 wc=0.5312, ceiling=0.8109
E=20 meV: no pairing at lam=0.4; at lam=0.8 mu*=0.50000 Tc=9.388 K
Elo=5 meV Ehi=1 eV wc=100 meV: L=1.1513 bound=0.869 mu*=0.3173 Tc=0.001642 K
TF rs=1: s2=0.663 mu=0.1617 mu*(wc/EF=1e-3)=0.0748 Eeff/EF=1.31
TF rs=2: s2=1.327 mu=0.2305 mu*(wc/EF=1e-3)=0.0854 Eeff/EF=1.60
TF rs=3: s2=1.990 mu=0.2741 mu*(wc/EF=1e-3)=0.0896 Eeff/EF=1.84
TF rs=4: s2=2.654 mu=0.3049 mu*(wc/EF=1e-3)=0.0916 Eeff/EF=2.06
TF rs=6: s2=3.981 mu=0.3461 mu*(wc/EF=1e-3)=0.0933 Eeff/EF=2.51
TF metal rs=3.0: EF=5.568 eV wc=30 meV ln=5.224 bound=0.1914
   mu=0.2741 mu*=0.1055 ratio=0.385 flat-band mu*=0.1127
   lam=0.4: Tc full kernel=13.234 K, from mu*=13.234 K
TF rs=3 wc/EF=0.1: mu*/mu=0.55606
TF rs=3 wc/EF=2: mu*/mu=0.88342
TF rs=3 wc/EF=10: mu*/mu=0.97502
TF rs=3 wc/EF=100: mu*/mu=0.99890
TF rs=3 wc/EF=1000: mu*/mu=0.99996
   wc/EF=1000: mu-mu*=1.018e-05, s^4/(12 xc^3)=1.042e-05
dilute model: m*=1 m_e, eps=10, wc=100 meV
n=1e+18 cm^-3: EF=3.65 meV rs=11.72 s2=7.777 plasma=11.7 meV
   wc/EF=27.42 ln(EF/wc)=-3.311 mu=0.4034 mu*=0.3847 ratio=0.954
n=1e+20 cm^-3: EF=78.56 meV rs=2.53 s2=1.676 plasma=117.4 meV
   wc/EF=1.27 ln(EF/wc)=-0.241 mu=0.2555 mu*=0.2211 ratio=0.865
density where EF=wc: 1.436e+20 cm^-3
all good
```
